# Donnan Exclusion of Bifluoride and Etching in a Charged Silica Slit

## Form of the answer

A flat slit of width \(h\) is cut in silica and filled from a large bath of dilute buffered hydrofluoric acid. Each wall carries a net negative charge density \(-|\sigma|\). The bath contains NH\(_4^+\), H\(^+\), F\(^-\) and HF\(_2^-\), with total anion concentration \(c_0\), and neutral HF. We seek the factor \(\Gamma\) by which bifluoride is diluted in the slit, and its effect on the etch rate.

Suppose first that the electric potential is uniform across the slit. The walls then enter only through the charge they add per unit volume. Two walls bound a volume \(h\) per unit area, so in molar units this density is

\[
X=\frac{2|\sigma|}{Fh}, \tag{1}
\]

where \(F\) is Faraday's constant. For ideal ions in mean field, the other concentration scale is \(c_0\). Permittivity cannot enter, since a uniform potential has no electric field, and temperature enters only through \(e\psi/kT\), which charge balance will eliminate. Hence \(\Gamma\) depends on one number,

\[
\xi=\frac{X}{2c_0}=\frac{|\sigma|}{Fhc_0}. \tag{2}
\]

Symmetry restricts the function further. Reversing the wall charge exchanges the roles of univalent anions and cations. If anions are multiplied by \(\Gamma(\xi)\), cations are multiplied by \(\Gamma(-\xi)\). The product of an anion and a cation concentration is unchanged on entering the slit, because their electrical energies cancel, so \(\Gamma(\xi)\Gamma(-\xi)=1\).

A nonuniform potential brings in the Debye length \(\lambda=1/\kappa\), and with it a second number, \(\kappa h\). The etch rate needs this number, because the reaction takes place at the wall.

## The Donnan factor

Let \(c_i\) be the slit concentration of ion \(i\), \(c_i^b\) its bath value and \(z_i=\pm1\) its charge number. The ideal free energy of the slit in contact with the bath, per unit volume and in units of \(RT\), is minimized subject to charge balance. With a multiplier \(\mu\), the function to be made stationary is

\[
\Omega=\sum_i c_i\left[\ln\frac{c_i}{c_i^b}-1\right]+\mu\left(\sum_i z_ic_i-X\right). \tag{3}
\]

Differentiation with respect to \(c_i\) gives \(\ln(c_i/c_i^b)+\mu z_i=0\). The multiplier is therefore the reduced potential \(e\psi/kT\). Since \(\psi\) is negative here, define \(y=-e\psi/kT>0\). Then

\[
\frac{c_-}{c_-^b}=e^{-y}\equiv\Gamma,\qquad
\frac{c_+}{c_+^b}=e^{y}=\frac1\Gamma. \tag{4}
\]

The free energy is convex and the constraint linear, so this is the minimum.

Chemical reactions do not alter the result. In the equilibrium HF + F\(^-\) ⇌ HF\(_2^-\),

\[
[\mathrm{HF_2^-}]=K[\mathrm{HF}][\mathrm{F^-}], \tag{5}
\]

both sides acquire one factor \(\Gamma\) if HF keeps its bath value. In HF ⇌ H\(^+\) + F\(^-\), the factors \(1/\Gamma\) and \(\Gamma\) cancel. Bifluoride is thus excluded as strongly as fluoride, and neutral HF is not excluded.

The bath is neutral, so its total cation concentration is also \(c_0\). Charge balance in the slit reads

\[
\frac{c_0}{\Gamma}-c_0\Gamma=X=2\xi c_0 .
\]

Multiplication by \(\Gamma/c_0\) gives \(\Gamma^2+2\xi\Gamma-1=0\). The positive root is the Donnan factor,

\[
\boxed{\Gamma_D=\sqrt{1+\xi^2}-\xi}. \tag{6}
\]

It satisfies the required symmetry, since \((\sqrt{1+\xi^2}-\xi)(\sqrt{1+\xi^2}+\xi)=1\). For \(\xi\ll1\), \(\Gamma_D\approx1-\xi\). For \(\xi\gg1\), \(\Gamma_D\approx1/(2\xi)\): counterions of the wall then dominate the slit. Writing \(\Gamma_D=e^{-y_D}\), equation (6) is equivalent to \(\sinh y_D=\xi\).

## The open surface is also charged

Equation (6) compares the slit with the bath. An etched open wall is a different reference, because it repels bifluoride too. We compare walls of equal \(\sigma\), in the same bath, with the same surface rate constant. Field lines entering the oxide are neglected.

Let \(x\) be the distance from an open wall, \(n_0=N_Ac_0\), and \(\epsilon\) the permittivity of water. By (4), the charge density is \(en_0(e^y-e^{-y})\). Poisson's equation, with \(y=-e\psi/kT\), becomes

\[
y''=\kappa^2\sinh y,\qquad \kappa^2=\frac{2e^2n_0}{\epsilon kT}. \tag{7}
\]

Gauss's law fixes the slope at the wall:

\[
|y'|_{\rm wall}=\frac{e|\sigma|}{\epsilon kT}=2\kappa s,\qquad
s=\frac{|\sigma|}{\sqrt{8\epsilon kTn_0}}. \tag{8}
\]

Multiply (7) by \(2y'\) and integrate from the bath, where \(y=y'=0\):

\[
y'^2=2\kappa^2(\cosh y-1)=4\kappa^2\sinh^2\frac y2 . \tag{9}
\]

At the wall \(y=y_s\), and (8) gives \(\sinh(y_s/2)=s\). Therefore \(e^{-y_s/2}=\sqrt{1+s^2}-s\), and the open-wall anion factor is

\[
\Gamma_o=e^{-y_s}=\left(\sqrt{1+s^2}-s\right)^2. \tag{10}
\]

Now let the etch rate be first order in bifluoride at the wall, with no transport limitation. If \(\Gamma_w\) is the anion factor at the slit wall, the ratio of slit rate to open-surface rate is

\[
\boxed{R=\frac{\Gamma_w}{\Gamma_o}}. \tag{11}
\]

A compact layer between the diffuse layer and the reaction plane may add a further potential drop. If that drop depends on \(\sigma\) alone, it multiplies both rates equally and cancels in (11).

## Why the slit wall etches more slowly

Measure \(x\) from the midplane, where \(y=y_m\) and \(y'=0\) by symmetry. The first integral of (7) is \(y'^2=2\kappa^2(\cosh y-\cosh y_m)\). At the wall \(y=y_w\) and \(y'=2\kappa s\), so

\[
\cosh y_w=\cosh y_m+2s^2=\cosh y_s+(\cosh y_m-1). \tag{12}
\]

The second form uses \(2s^2=2\sinh^2(y_s/2)=\cosh y_s-1\). Since \(y_m>0\) at finite width, \(y_w>y_s\) and \(R<1\). The slowing comes from the potential that remains at the midplane.

The Donnan factor can be placed relative to this solution. Averaging (7) over half the slit gives

\[
\langle\sinh y\rangle=\frac{2}{h\kappa^2}\int_0^{h/2}y''\,dx
=\frac{2}{h\kappa^2}\,2\kappa s=\frac{4s}{\kappa h}=\xi. \tag{13}
\]

The last equality follows from (8): \(4\kappa s/(\kappa^2h)=|\sigma|/(en_0h)\), which is (2). Because \(y\) rises from midplane to wall, \(\sinh y_w\) exceeds its mean, so \(y_w>y_D\). Furthermore, \(e^{-y}=g(u)=\sqrt{1+u^2}-u\) with \(u=\sinh y\), and \(g''=(1+u^2)^{-3/2}>0\). The mean of a convex function is at least the function of the mean. Hence

\[
\Gamma_w<\Gamma_D\le\langle e^{-y}\rangle. \tag{14}
\]

Within this model, the Donnan factor overestimates bifluoride at the wall and does not overestimate its average content.

## Thin and wide slits

**Thin slit.** Hold \(s\) fixed and let \(\kappa h\) be small. Write \(y=y_D+\delta(x)\). To leading order (7) is \(y''=\kappa^2\sinh y_D=\kappa^2\xi\), so the profile is a parabola, \(y=y_m+\kappa^2\xi x^2/2\). Expanding (13),

\[
\xi=\langle\sinh(y_D+\delta)\rangle\approx\xi+\sqrt{1+\xi^2}\,\langle\delta\rangle ,
\]

and so \(\langle\delta\rangle=0\) to first order. Since \(\langle x^2\rangle=h^2/12\), the wall value is

\[
\delta_w=\frac{\kappa^2\xi}{2}\left(\frac{h^2}{4}-\frac{h^2}{12}\right)
=\frac{\kappa^2\xi h^2}{12}=\frac{\kappa hs}{3}, \tag{15}
\]

where \(\xi=4s/(\kappa h)\) was used last. The rate ratio is therefore

\[
\boxed{R\simeq\frac{\Gamma_D}{\Gamma_o}\,e^{-\kappa hs/3}}. \tag{16}
\]

The neglected terms in the exponent are of second order in \(\kappa h\). A numerical solution of (7) for the example below bears this out: halving \(h\) from 1 to 0.5 nm reduces the error in \(y_w\) by a factor 3.99.

The bare quotient \(\Gamma_D/\Gamma_o\) has a limited range. It is below one if \(\sinh y_D>\sinh y_s\). With \(\sinh y_s=2s\sqrt{1+s^2}\) and \(\sinh y_D=4s\lambda/h\), this requires

\[
h<\frac{2\lambda}{\sqrt{1+s^2}}. \tag{17}
\]

In wider slits the bare quotient predicts faster etching, contrary to (12). The uniform-potential picture has then been used outside its regime. The factor \(\Gamma_D\) alone approximates \(R\) if, besides a thin slit, \(s\ll1\), so that \(\Gamma_o\approx1\).

**Wide slit.** For an open wall, (9) gives \(y'=-2\kappa\sinh(y/2)\). Since \(d\ln\tanh(y/4)/dx=y'/[2\sinh(y/2)]=-\kappa\), the distant tail is \(y\approx4\gamma e^{-\kappa x}\), with \(\gamma=\tanh(y_s/4)\). For \(\kappa h\gg1\), the weak tails of the two walls add at the midplane, giving \(y_m\approx8\gamma e^{-\kappa h/2}\). In (12), \(\cosh y_m-1\approx y_m^2/2\), while \(\cosh y_w-\cosh y_s\approx(y_w-y_s)\sinh y_s\). Thus

\[
R\simeq\exp\left[-\frac{32\gamma^2}{\sinh y_s}\,e^{-\kappa h}\right]. \tag{18}
\]

The slowing disappears exponentially with width, whereas \(1-\Gamma_D\) falls only as \(1/h\).

## A 3 nm recess

Take \(h=3\) nm, \(\sigma=-0.50\) µC/cm\(^2\), \(c_0=10\) mM, free HF of 2 mM and \(T=298.15\) K. With rough equilibrium constants \(K=4\) L/mol and an HF acid constant of 0.68 mM, the bath holds 9.92 mM F\(^-\) and 0.079 mM HF\(_2^-\), at an ideal pH of 3.86.

From (2), with \(|\sigma|=0.005\) C/m\(^2\) and \(c_0=10\) mol/m\(^3\),

\[
\xi=\frac{0.005}{(96485)(3\times10^{-9})(10)}=1.727,
\]

\[
\Gamma_D=\sqrt{1+1.727^2}-1.727=0.269 .
\]

The mean-potential picture thus reduces bifluoride from 0.079 to 0.021 mM. A direct numerical minimization of the ionic free energy, using charge balance but no potential, gives the same factor, 0.269, for F\(^-\) and HF\(_2^-\).

For the open wall, \(s=0.426\) and

\[
\Gamma_o=(1.087-0.426)^2=0.437 .
\]

The bare quotient is \(0.2686/0.4367=0.615\). Here \(\lambda=3.04\) nm, so \(\kappa hs/3=0.140\), and (16) gives

\[
R\simeq0.6149\,e^{-0.1402}=0.534 .
\]

The numerical Poisson–Boltzmann solution gives \(\Gamma_w=0.235\) and \(R=0.538\). The thin-slit formula is low by 0.6% of that value. The mean anion factor is 0.2695, just above \(\Gamma_D=0.2686\), in the order required by (14).

The bifluoride path therefore runs at 54% of its open-wall rate, not at the 27% suggested by \(\Gamma_D\) alone. Dependence on width, with charge and bath held fixed, is as follows.

| \(h\) (nm) | \(\Gamma_D/\Gamma_o\) | Eq. (16) | Numerical \(R\) |
|---:|---:|---:|---:|
| 1 | 0.219 | 0.209 | 0.209 |
| 3 | 0.615 | 0.534 | 0.538 |
| 5 | 0.924 | 0.732 | 0.745 |
| 10 | 1.392 | 0.873 | 0.948 |
| 20 | 1.772 | 0.696 | 0.998 |

The bare quotient passes one at 5.6 nm, as (17) states. Equation (16) also fails in wide slits, where its exponent is no longer small. There (18) applies. At 10 nm, \(\kappa h=3.29\) and \(y_s=-\ln0.437=0.828\), so \(\gamma=0.204\) and \(R\simeq e^{-0.0537}=0.948\), in agreement with the table.

Etching itself changes \(h\). If each wall recedes by 1 nm, the slit widens from 3 to 5 nm and \(R\) rises from 0.54 to 0.74, at fixed charge.

## When the charge responds to the slit

Fixed charge is a strong assumption. Silica acquires negative charge by loss of protons from surface sites, and the slit concentrates protons. Let a fraction \(\alpha\) of acid sites be dissociated, with

\[
\frac{\alpha}{1-\alpha}=\frac{K_s}{[\mathrm{H^+}]_w},\qquad
[\mathrm{H^+}]_w=\frac{[\mathrm{H^+}]_b}{\Gamma_w}. \tag{19}
\]

For \(\alpha\ll1\), \(|\sigma|\) is proportional to \(\Gamma_w\). The slit charge is then \(R\) times the open-wall charge. In the uniform-potential limit, \(\Gamma_w=\Gamma\), and the parameter in (6) becomes \(\xi=\xi_0\Gamma/\Gamma_o\), where \(\xi_0\) uses the open-wall charge. Substitution in \(1-\Gamma^2=2\xi\Gamma\) gives \(1=\Gamma^2(1+2\xi_0/\Gamma_o)\), or

\[
\Gamma=\left(1+\frac{2\xi_0}{\Gamma_o}\right)^{-1/2}. \tag{20}
\]

For the example this predicts \(R=\Gamma/\Gamma_o=0.77\). Solving (7) and (19) together, with 5 sites per nm\(^2\) and \(K_s\) chosen to reproduce the open-wall charge, gives \(R=0.73\) and a slit charge of \(-0.36\) µC/cm\(^2\). In this example regulation thus removes about 40% of the slowing. A wall whose potential did not change at all would have \(\Gamma_w=\Gamma_o\) and \(R=1\).

## Is the etch controlled by bifluoride?

Neutral HF also attacks silica in a two-path rate law,

\[
v=k_1[\mathrm{HF}]+k_2[\mathrm{HF_2^-}]_w . \tag{21}
\]

Let \(\beta=k_2/k_1\). By (5), the bifluoride share of the open-wall rate is

\[
f=\frac{\beta K[\mathrm{F^-}]_b\Gamma_o}{1+\beta K[\mathrm{F^-}]_b\Gamma_o}. \tag{22}
\]

In the slit the HF part, \(1-f\), is unchanged and the bifluoride part is multiplied by \(R\). Hence

\[
\frac{v_{\rm slit}}{v_{\rm open}}=(1-f)+fR=1-f(1-R). \tag{23}
\]

Bifluoride control requires \(f\approx1\), which calls for much fluoride or a large \(\beta\). Strong exclusion requires little salt. With a rough \(\beta=4\), free HF held at 2 mM and the charge and width held fixed, the two demands compete:

| \(c_0\) (mM) | \(R\) | \(f\) | \(v_{\rm slit}/v_{\rm open}\) |
|---:|---:|---:|---:|
| 10 | 0.538 | 0.065 | 0.970 |
| 30 | 0.825 | 0.226 | 0.960 |
| 100 | 0.976 | 0.548 | 0.987 |
| 1000 | 1.000 | 0.936 | 1.000 |

The 10 mM example is not bifluoride-controlled at this \(\beta\): its total rate falls by 3%, not 46%. The largest total slowing among these baths is 4%. At fixed HF the pH rises from 3.9 to 5.9 down the table, so a real wall would not keep its charge. In the site model (19) the open-wall charge grows from 0.5 to about 13 µC/cm\(^2\) in magnitude, \(f\) at 1000 mM falls to 0.69, and the total slowing stays at or below 2%. For bifluoride to carry 90% of the open-wall rate at 10 mM, \(\beta\) would have to be about 520. Even then (23) gives a total ratio of 0.58; it approaches \(R=0.54\) only for still larger \(\beta\).

## Relation to a real etch

The example is a thin slit with both walls of silica, etched at those walls in dilute, ammonium-fluoride-buffered HF. An oxide layer recessed between walls of another material and etched at its end face is a different geometry, not treated here. Its charge was chosen to give an open-wall potential of \(-21\) mV, the rough size of silica zeta potentials in weak acid; the actual charge depends on surface preparation and pH. Concentrated buffered etches contain molar salt, for which the model at this charge gives negligible slowing at 3 nm, although ideal point ions are a poor description there. Two assumptions with a large effect in the dilute example are fixed charge, which moves \(R\) from 0.54 to 0.73 in the site model, and bifluoride control, whose failure brings the total ratio to 0.97 at the assumed \(\beta\).

A third is the use of the bulk permittivity of water. Water near a wall or in a narrow slit can have a much lower permittivity, and this can move \(R\) by as much as charge regulation does. A lower value throughout the slit alone reduces \(R\). A thin layer of low permittivity at both the slit and the open walls can raise \(R\) if ions enter the layer; if they are kept out, the slit is in effect narrower and \(R\) falls. The numbers given here therefore hold for bulk permittivity only.

A fourth is that \(k_1\) and \(k_2\) do not depend on the proton concentration at the wall. The slit raises \([\mathrm{H^+}]_w\) by \(1/R\) relative to the open wall. If the rate were also first order in wall protons, the factors \(\Gamma_w\) and \(1/\Gamma_w\) would cancel in the bifluoride path, which would not slow at all. The HF path would speed up by \(1/R\), and at \(\beta=4\) and fixed charge the total ratio would be 1.80. The slowing found here holds only for the rate law (21).

Ion size and interactions between ions also matter. If ion centres stay one radius from each wall, with a rough ion diameter of 0.35 nm, the accessible width is 2.65 nm and \(R\) becomes 0.49. Image repulsion from the far wall, estimated with images screened as in the bath, costs an ion near the other wall about 0.03 \(kT\); the denser ions in the slit would lower this. A Debye–Hückel estimate of activity favours ions at the slit wall over the open wall by about 0.04 \(kT\). These two rough shifts have opposite signs. They are energies at fixed potential, not complete corrections to \(R\): charge balance also shifts the slit potential, and image repulsion from the near wall depletes the slit further. Solved self-consistently and measured from 0.49, images alone lower \(R\) by 8 to 17% and activity alone raises it by about 10%. Together they lower \(R\) by about 10% if the images are screened as in the bath, and leave it almost unchanged if they are screened by the denser ions of the slit.

Diffusion can be sized from the consumption of three HF\(_2^-\) per SiO\(_2\). For a recess of depth \(L\) with consumption \(J\) per wall area, the flux at depth \(x\) is \(2J(L-x)/h\). Integrating the flux divided by the diffusivity \(D\) gives a concentration drop

\[
\Delta c=\frac{2J}{hD}\int_0^L(L-x)\,dx=\frac{JL^2}{hD}. \tag{24}
\]

For \(L=50\) nm, a silica density of 2.2 g/cm\(^3\), an assumed etch speed of 0.1 nm/min and a rough \(D=10^{-9}\) m\(^2\)/s, the drop is 0.7% of the Donnan bifluoride concentration. This estimate leaves out migration and the re-formation of bifluoride from HF and F\(^-\) inside the slit. Without re-formation, a recess ten times deeper at the same etch speed would give a drop of about 70%, because \(\Delta c\) grows as \(L^2\). A first-order rate slows as bifluoride is depleted, and the drop at the far end is then \(1-1/\cosh\phi\) with \(\phi^2=2\times0.716\), about 45%. If reaction (5) stays at equilibrium, however, the loss is drawn mainly from HF and F\(^-\), each present at 2 to 3 mM in the slit, and the bifluoride drop in the deeper recess is only about 1%.

## Calculated quantities

```
temperature 298.15 K; water permittivity 78.4
slit width 3.0 nm; charge -0.50 uC/cm2
total anions 10.0 mM; free HF 2.0 mM
rough K(HF2-) 4.0 L/mol; Ka 0.68 mM
bath F- 9.921 mM; HF2- 0.0794 mM
bath H+ 0.1371 mM; ideal pH 3.86
Debye length 3.040 nm; kappa*h 0.9868
xi 1.7274; s 0.4261
Donnan factor G_D 0.2686
Donnan potential -33.78 mV
slit HF2- by Donnan 0.0213 mM
open-wall factor G_o 0.4367
open-wall potential -21.28 mV
PB slit: wall factor 0.2349; mean factor 0.2695
PB slit: wall -37.22 mV; mid -32.03 mV
bare Donnan rate ratio G_D/G_o 0.6149
thin-slit exponent kappa*h*s/3 0.1402
thin-slit rate ratio 0.5345
PB bifluoride-path rate ratio R 0.5377
bare Donnan crossover width 5.594 nm
minimized F-, HF2- factors 0.2686, 0.2686
thin-slit error ratio on halving width 3.994
width nm | G_D | G_D/G_o | thin formula | PB R
  1 | 0.0956 | 0.2189 | 0.2089 | 0.2090
  2 | 0.1863 | 0.4265 | 0.3885 | 0.3895
  3 | 0.2686 | 0.6149 | 0.5345 | 0.5377
  5 | 0.4038 | 0.9245 | 0.7319 | 0.7449
 10 | 0.6081 | 1.3923 | 0.8726 | 0.9476
 20 | 0.7739 | 1.7720 | 0.6960 | 0.9980
regulated slit charge -0.363 uC/cm2
regulated PB R 0.7254; closed 0.7671
ion diameter 0.35 nm; R with ion size 0.4895
extra image energy of far wall 0.0294 kT
activity shift, slit wall vs open wall 0.0389 kT
recess depth 50 nm; etch 0.10 nm/min
HF2- diffusion drop / slit HF2- 0.00716
rough HF2-/HF rate-constant ratio 4.0
ratio needed for 90% bifluoride share 519
anions mM | PB R | bifluoride share | total rate ratio
  10 | 0.5377 | 0.0648 | 0.9700
  30 | 0.8248 | 0.2263 | 0.9603
 100 | 0.9760 | 0.5482 | 0.9868
 300 | 0.9986 | 0.8030 | 0.9989
1000 | 1.0000 | 0.9358 | 1.0000
```
